The zinc-blende piezoelectric tensor along [111] and its zero hydrostatic response, part 2

A zinc-blende crystal under strain ε_jk acquires a polarisation P_i = Σ_jk e_ijk ε_jk. Strain has no dimension, so the coefficients are in C/m². They are proper coefficients, taken at fixed electric field with the atoms inside the cell free to relax. The twofold axes along the cubic axes and the threefold axes along the cube diagonals leave one constant, e14:

P_x = 2 e14 ε_yz,  P_y = 2 e14 ε_xz,  P_z = 2 e14 ε_xy.

The engineering shear is γ_yz = 2 ε_yz. Voigt indices 1 to 6 stand for xx, yy, zz, yz, xz, xy, and strains 4 to 6 are engineering shears.

The rotated axes, marked by primes, are

x′ = (1, 1, −2)/√6,
y′ = (−1, 1, 0)/√2,
z′ = (1, 1, 1)/√3 = n.

The unit vector n points from a cation to its nearest anion, and P3 is the component of P along it. A stretch η along n is ε_jk = η n_j n_k; an isotropic strain is ε_jk = η δ_jk, with δ_jk the unit matrix.

With p = 1/√3 and q = √(2/3), the matrix of section 6, in units of e14, is

row 1:  −q,  q,  0,  0,  −p,  0
row 2:   0,  0,  0,  −p,  0,  q
row 3:  −p,  −p,  2p,  0,  0,  0

Thus e′33 = 2e14/√3 and e′31 = e′32 = e′15 = e′24 = −e14/√3. The entries ±q are the in-plane response of section 5, including e′11 = −√(2/3) e14. They cancel when the in-plane strain is equal in all directions.

Isotropic strain gives no polarisation. Along the polar axis this is the vanishing trace, e′33 + 2e′31 = 0.

The elastic constants are C11, C12 and C44. For an isotropic strain η, each normal stress is (C11 + 2C12)η and each shear stress is zero.

What remains is to see which charges move, and what the tensor predicts for a strained layer.

9. A bond model in which the charge can be followed

Symmetry fixes the ratios but does not say what moves. A simple model does. Place a cation at the origin and its four anion neighbours at

d1 = (1, 1, 1), d2 = (1, −1, −1),
d3 = (−1, 1, −1), d4 = (−1, −1, 1),

in units of a/4, where a is the cube edge. When the crystal is strained, the anions follow the strain and the cation shifts by an additional u relative to them. The bonds become r_i = d_i + ε d_i − u. Every bond has squared length 3 at rest, and every pair of bonds has scalar product −1. Let the energy be

E = Σ_i (r_i·r_i − 3)² + β Σ_i<j (r_i·r_j + 1)².

The first sum resists stretching and the second resists bending. To first order in ε and u,

r_i·r_i − 3 = 2 (d_i·ε d_i − u·d_i),
r_i·r_j + 1 = 2 d_i·ε d_j − u·(d_i + d_j).

Setting the derivative of E with respect to u to zero, and dividing by −2, gives

4 Σ_i (d_i·ε d_i − u·d_i) d_i + β Σ_i<j [2 d_i·ε d_j − u·(d_i + d_j)](d_i + d_j) = 0.

Take the shear ε_yz alone and look at the x component. Each d_i has the product of its three components equal to +1, so Σ_i (d_i·ε d_i) d_ix = 8 ε_yz. Also Σ_i (u·d_i) d_ix = 4u_x. In the bending sum, only the pairs (1, 2) and (3, 4) have a sum with an x component, (2, 0, 0) and (−2, 0, 0). For them d1·ε d2 = −2ε_yz and d3·ε d4 = +2ε_yz. The strain part of the bending sum is therefore 2(−2)(2)ε_yz + 2(2)(−2)ε_yz = −16 ε_yz, and the part with u is −8u_x. The balance reads

4 (8 ε_yz − 4u_x) + β (−16 ε_yz − 8u_x) = 0,

u_x = 2 ε_yz (2 − β)/(2 + β) = γ_yz (2 − β)/(2 + β).

The shear lengthens the two bonds with positive x and shortens the other two. Bond stretching pulls the cation towards +x, and bending opposes this. If the cation carries a rigid charge +Ze, with e here the elementary charge, the polarisation is Ze u_x (a/4) divided by the volume per cation, a³/4. In this model

e14 = (Ze/a²)(2 − β)/(2 + β).

It is positive for β < 2. The energy counts only the angles at the cation. Equal bending terms at the anion would replace β by 2β and move the change of sign to β = 1. The model leaves out the response of the electrons, which in a real crystal changes the value and can change the sign. The ratios between rotated entries do not depend on this.

The full energy, without the expansion to first order, was also minimised numerically for β = 0.4. Strains of ±10⁻⁴ were applied one at a time in the rotated axes, and half the difference of the two shifts was divided by the strain. In units of the e14 found in the same way, the entries were 1.1547 for e′33, −0.5774 for e′31 and e′15, and −0.8165 for e′11. The largest deviation among all 18 entries from the matrix of section 6 was 3×10⁻⁸.

10. Removing the symmetry brings the hydrostatic response back

The model can also show what protects the zero. Let the bond along [111] be stiffer than the others, so that its stretching term is multiplied by 1 + δ. The crystal then keeps a single threefold axis and loses its twofold axes.

Apply an isotropic strain η. Every d_i·ε d_i equals 3η. The four vectors d_i add to zero, so only the extra stiffness leaves a force, 4 · 3ηδ d1 = 12√3 ηδ n. The bending terms cancel. The restoring coefficient for a shift along n is

D = 16 + 12δ + 8β,

where the middle term comes from (d1·n)² = 3. The shift is 12√3 ηδ/D.

Now apply a stretch η along n alone. Here d1·n = √3, while d_i·n = −1/√3 for the other three. The stretching force along n is

4η [(1 + δ) · 3√3 − 3 · (1/3)(1/√3)] = 4η (8 + 9δ)/√3.

For the bending force, section 9 gave −16ε_yz for the x component. With all shears equal to η/3 this becomes a vector of length 16η/√3 along −n, multiplied by β. The shift is η(32 + 36δ − 16β)/(√3 D).

The first shift is proportional to e′33 + 2e′31 and the second to e′33. Their ratio is

(e′33 + 2e′31)/e′33 = 36δ/(32 + 36δ − 16β).

It vanishes for δ = 0, the cubic case. For δ = 0.3 and β = 0.4 it is 10.8/36.4 = 0.297, and the numerical minimisation gives the same value. A difference of 30 % in the stretching stiffness of one bond is enough, in this model, to make the response to isotropic strain about 0.3 of the longitudinal one.

11. A coherent layer on a (111) surface

The rotated tensor can be applied to a thin layer forced to match the in-plane spacing of the material below it. Let the layer have its outward normal along n, an equal in-plane strain ε∥ in all directions, and a free upper surface. The normal strain ε⊥ adjusts until no force acts on that surface. The field is ignored in this elastic step and its effect is estimated later.

The strain can be split into an isotropic part and a stretch along n:

ε_jk = ε∥ δ_jk + Δ n_j n_k,  Δ = ε⊥ − ε∥.

In the cubic axes every diagonal strain is ε∥ + Δ/3 and every off-diagonal strain is Δ/3. With A = C11 + 2C12, the stresses are

σ_xx = σ_yy = σ_zz = A (ε∥ + Δ/3),
σ_yz = σ_xz = σ_xy = 2 C44 Δ/3.

The force per area on the surface has components Σ_k σ_jk n_k. All three equal (σ_xx + 2σ_xy)/√3, so the force points along n and a single condition removes it:

A (ε∥ + Δ/3) + 4 C44 Δ/3 = 0.

Multiplying by 3 and solving,

Δ = −3A ε∥/(A + 4C44).

Adding ε∥ gives the normal strain,

ε⊥ = ε∥ (A + 4C44 − 3A)/(A + 4C44)
= −2 ε∥ (A − 2C44)/(A + 4C44).

Only the part with Δ polarises the crystal, because the isotropic part has no effect. It is a stretch along n, so

P3 = e′33 Δ = (2/√3) e14 (ε⊥ − ε∥)
= −2√3 e14 ε∥ A/(A + 4C44).

The same expression follows from 2e′31 ε∥ + e′33 ε⊥, since 2e′31 = −e′33. The polarisation measures how far the layer departs from an isotropic change of size.

Two limits show this. If C44 is very large, the crystal cannot change its shape along the diagonal. Then Δ → 0 and P3 → 0, even though the layer is strained. If C44 is very small, Δ → −3ε∥ and ε⊥ → −2ε∥. The volume is then preserved, and P3 reaches its largest magnitude for given e14 and ε∥, 2√3 |e14 ε∥|.

For positive e14, a layer under tension has P3 < 0, pointing from the surface towards the substrate. Bound charge appears where P changes. Going upwards through the lower interface, P along n changes from zero to P3, so the bound charge per area there is −P3, which is positive. It attracts electrons to the lower interface. The upper surface carries the opposite charge.

12. Numbers for a thin AlN layer

Take a 3 nm layer of zinc-blende AlN under 2.5 % tensile strain, on an unpolarised substrate. The thickness and strain are in the range of an AlN barrier in a nitride high-mobility transistor. The material values are rough: e14 = 0.6 C/m², C11 = 300 GPa, C12 = 160 GPa, C44 = 190 GPa and relative permittivity ε_r = 9.

The rotated coefficients are

e′33 = 1.1547 × 0.6 = 0.69 C/m²,
e′31 = e′15 = −0.5774 × 0.6 = −0.35 C/m²,
e′11 = −0.8165 × 0.6 = −0.49 C/m².

For the elastic step, A = 300 + 2 × 160 = 620 GPa and A + 4C44 = 1380 GPa. The normal strain is

ε⊥ = −2 × 2.5 % × (620 − 380)/1380 = −0.87 %.

Hence Δ = −0.87 % − 2.5 % = −3.37 %, and

P3 = 0.693 × (−0.0337) = −0.0233 C/m² = −2.3 μC/cm².

Divided by the elementary charge, this is a bound sheet density of 1.5×10¹³ cm⁻². It is not yet a density of mobile electrons, which depends on the surface, the gate and the rest of the structure.

If there is no free charge, on the faces or inside, and no external field, the electric displacement in the layer is zero. With ε0 the vacuum permittivity,

E = −P3/(ε0 ε_r) = 2.9 MV/cm,

directed along n. Across 3 nm the potential changes by 0.88 V. Mobile electrons at the lower interface reduce this field, so it is not the field of a working transistor.

13. What the estimate leaves out

Each effect below is sized with the other settings held fixed.

The field acts back on the strain. It adds e′33 E/C′33 to the normal strain, where C′33 = (A + 4C44)/3 = 460 GPa is the stiffness along n. This adds e′33² E/C′33 to the polarisation. With E = −P/(ε0 ε_r),

P = P3/(1 + k),  k = e′33²/(ε0 ε_r C′33) = 0.013.

The magnitude of P falls by 1.3 %.

Terms of second order in the strain are less certain. With an assumed coefficient of 5 C/m², their size is 5 × 0.025² C/m² = 0.31 μC/cm², or 13 % of the linear result, if the coefficient multiplies the square of the in-plane strain. If it multiplies Δ² instead, the share is 24 %. These two figures are not bounds. Zinc-blende symmetry allows three independent second-order coefficients, B114, B124 and B156 in the cubic Voigt notation, and each term contains a shear. With a magnitude of 5 C/m² each, they contribute 12 %, 23 % and 19 % of the linear result for this layer, and their sum lies between 7 % and 53 %, depending on their signs. The sign is left open.

If the surface is tilted by 4° from (111), the traction-free condition has to be solved again for the tilted normal. Doing this numerically for tilts in all directions, in steps of 5°, gives a largest change of −2.3 % in the normal polarisation. The threefold symmetry allows no term linear in the tilt in this normal component, so small tilts change the sheet charge little. A component of P in the plane of the layer does appear at first order in the tilt, up to about 5 % of |P3| at 1° and 19 % at 4°. It puts no charge on the faces of a uniform layer.

A difference in thermal expansion of roughly 10⁻⁶ K⁻¹ and a temperature rise of 300 K change the strain by 3×10⁻⁴, which is 1.2 % of the mismatch strain. Dislocations can do more. Since P3 is proportional to ε∥, losing an assumed 20 % of the strain reduces the result to −1.9 μC/cm².

Background doping of 10¹⁷ cm⁻³ supplies 3×10¹⁰ charges per cm² in 3 nm, or 0.2 % of the bound density. It cannot screen the field by itself.

The field is 0.29 of a rough breakdown field of 10 MV/cm. For a rough band gap of 5 eV, the potential drop would reach the gap at a thickness of 5 V/(2.9 MV/cm) = 17 nm. Beyond that the band edges at the two faces would overlap in energy, and the assumption of no free charge would certainly fail. This is only an upper bound, because electrons can come from surface states or a gate and can settle in a substrate whose conduction band lies lower. With the 2 eV barrier at the upper face used below, they can do so from 2 V/(2.9 MV/cm) = 6.8 nm if there is no band offset, and from 2.7 nm for an assumed offset of 1.2 eV. The assumption can therefore fail already at 3 nm. This thickness supposes that the layer keeps its full strain. With a mismatch of 2.5 %, dislocations are likely to relax the layer at a thickness of a few nanometres, which lowers the field.

For tunnelling, consider an electron at the upper face with a barrier of 2 eV there. The field lowers the barrier to 2 − 0.88 = 1.12 eV at the lower face. With a rough mass m of 0.3 electron masses and barrier height V(x), the semiclassical factor is

exp[−2 ∫ √(2mV(x)) dx/ħ] = 8×10⁻¹⁰.

The integral runs over the 3 nm and was evaluated by numerical quadrature. The factor is small, but it is very sensitive to thickness, mass and barrier height. The mass depends on the direction of motion in the crystal, and a value of 0.5 instead of 0.3 would give 2×10⁻¹². The formula also assumes a parabolic band, which overstates the decay 1 to 2 eV inside a gap of 5 eV. Replacing V by V(1 − V/5 eV), a simple two-band form, raises the factor for the mass 0.3 to 3×10⁻⁸. Paths through defects are left out.

14. Comparison with the AlN of real devices

The largest error comes from the crystal structure. AlN in present transistors is wurtzite, and zinc-blende AlN is metastable. In both structures each atom has four nearest neighbours at the corners of a tetrahedron, regular in zinc blende and slightly distorted in wurtzite AlN, which is why zinc blende viewed along [111] serves as a first model of wurtzite along its polar axis.

The symmetry of wurtzite differs in two ways. Its polar axis is sixfold in the point group, so it includes a rotation by 180° about that axis. This rotation changes the sign of every component with three in-plane indices, and e11 must vanish. The in-plane response of section 5 therefore has no counterpart in wurtzite. On the other hand, wurtzite has no counterpart of the twofold axes that zinc blende has along its cubic axes, oblique to [111]. Without them e33, e31 and e15 are independent and the trace need not vanish. Rough values for wurtzite AlN are e33 = 1.5 C/m² and e31 = −0.6 C/m². They give

e33 + 2e31 = 0.3 C/m²,

where the zinc-blende model gives zero. This sum is a small difference of larger numbers and is uncertain. It describes isotropic strain; pressure on a wurtzite crystal generally strains the polar axis and the plane by different amounts.

For the same in-plane strain and a free surface, the wurtzite layer has ε⊥ = −2ε∥ C13/C33. With rough values C13 = 100 GPa and C33 = 390 GPa,

P = 2ε∥ (e31 − e33 C13/C33)
= 0.05 × (−0.6 − 1.5 × 100/390) C/m² ≈ −5 μC/cm².

The zinc-blende model gives about half of this. Wurtzite also has a spontaneous polarisation without strain. Between AlN and GaN it changes by roughly 5 μC/cm², a contribution as large as the piezoelectric one and absent from the model. The rotated tensor requires e33 and e31 to have opposite signs. With the assumed e14 = 0.6 C/m² it also gives the sign of each and the order of magnitude of the strain-induced part. For a wurtzite device, the measured or computed wurtzite coefficients and the spontaneous term have to be used instead.
